# Parabolic-Band Auger Rates on the Energy Shell and Their Activation Energy

In a narrow-gap semiconductor such as InGaAs, two conduction electrons can collide so that one falls into a hole and the other carries off the released energy. No photon appears, and the pair is lost to the device. The final electron needs a large momentum, which thermal carriers seldom supply, so the process has a threshold and its rate rises with temperature. Two questions follow: how can the rate be integrated when so few collisions qualify, and does the slope of an Arrhenius plot give the threshold energy?

## The integral to be evaluated

Take isotropic parabolic bands with a direct gap $E_g$, electron mass $m_c$ and heavy-hole mass $m_v$. The initial electrons have wavevectors $\mathbf k_1,\mathbf k_2$. The hole has $\mathbf k_h=-\mathbf k_v$, where $\mathbf k_v$ labels the empty valence state. Momentum conservation, $\mathbf k_1+\mathbf k_2=\mathbf k_4+\mathbf k_v$, fixes the final electron at

$$\mathbf k_4=\mathbf k_1+\mathbf k_2+\mathbf k_h\equiv\mathbf K .$$

With kinetic energies measured from the band edges, the energy mismatch is

$$\Delta=\frac{\hbar^2K^2}{2m_c}-E_g-E,\qquad E=\frac{\hbar^2k_1^2}{2m_c}+\frac{\hbar^2k_2^2}{2m_c}+\frac{\hbar^2k_h^2}{2m_v}.$$

Let the carriers be nondegenerate and $\beta=1/kT$. Since $n=2\int f\,d^3k/(2\pi)^3$, the electron occupation is $f=\tfrac n2(2\pi)^3G_{m_c}$, with the normalized Gaussian

$$G_m(k)=\left(\frac{\hbar^2\beta}{2\pi m}\right)^{3/2}e^{-\beta\hbar^2k^2/2m}.$$

Holes of density $p$ follow the same rule with $m_v$. The final conduction state is taken as empty.

Let $D/V$ and $X/V$ be the direct and exchange amplitudes in a volume $V$. Two parallel-spin configurations each contribute $|D-X|^2$; two antiparallel ones each contribute $|D|^2+|X|^2$, because their final spins are distinguishable. The spin sum is $2S/V^2$, with $S=|D|^2+|X|^2+|D-X|^2$. In the golden rule a factor $\tfrac12$ prevents double counting of the initial pair, and the three occupations supply $\tfrac18$. The powers of $V$ and $2\pi$ from the sums cancel, so the gross event rate per volume is $R=Cn^2p$ with

$$C=\frac{2\pi}{\hbar}\cdot\frac12\cdot2\cdot\frac18\,\langle S\,\delta(\Delta)\rangle=\frac{\pi}{4\hbar}\langle S\,\delta(\Delta)\rangle .$$

The brackets denote a thermal average over all three momenta.

## A matrix element that vanishes at threshold

The recombining electron needs an overlap between conduction and valence cell functions. To first order in $\mathbf k\cdot\mathbf p$, the conduction state at $\mathbf k_2$ acquires a heavy-hole component $(\hbar/m_0)\mathbf k_2\cdot\mathbf p_{hS}/E_g$. The heavy hole's own admixture contributes the same expression with $-\mathbf k_v$, so the overlap is $(\hbar/m_0)(\mathbf k_2-\mathbf k_v)\cdot\mathbf p_{hS}/E_g$.

A heavy-hole orbital is $(x\pm iy)/\sqrt2$ with $z$ along $\mathbf k_v$. Therefore $\mathbf k_v\cdot\mathbf p_{hS}=0$, and only the part of $\mathbf k_2$ perpendicular to $\mathbf k_h$ survives:

$$|\text{overlap}|^2=\frac{P^2k_{2\perp}^2}{2E_g^2},\qquad P^2=\frac{\hbar^2E_P}{2m_0}.$$

The direct momentum transfer is $\mathbf k_4-\mathbf k_1=\mathbf k_2+\mathbf k_h$. With an unscreened Coulomb interaction and unit overlap between the two conduction states,

$$S=\left(\frac{e^2}{\varepsilon_0\varepsilon_r}\right)^2\frac{P^2}{2E_g^2}\left(|\mathbf d|^2+|\mathbf x|^2+|\mathbf d-\mathbf x|^2\right),$$

$$\mathbf d=\frac{\mathbf k_{2\perp}}{|\mathbf k_2+\mathbf k_h|^2},\qquad \mathbf x=\frac{\mathbf k_{1\perp}}{|\mathbf k_1+\mathbf k_h|^2}.$$

Energy conservation makes $k_4$ larger than either $k_1$ or $k_2$, so neither denominator vanishes on the shell.

Since the full spin sum is $2S/V^2$, this kernel was compared with half the full spin sum built from eigenvectors of an eight-band Hamiltonian. With sampled wavevectors scaled down by 100, the ratio of the two sums was 0.99989.

## What goes wrong with a window

The direct method draws three thermal momenta and replaces $\delta(\Delta)$ by a window of width $w$ and height $1/w$. If a fraction $p_w$ of draws lands inside, and $S$ has relative spread $r$ among these hits, the relative variance per draw is

$$\frac{p_w(1+r^2)}{p_w^2}-1=\frac{1+r^2}{p_w}-1 .$$

Rare hits therefore control the cost. For the example below, a 30 meV window catches a fraction 0.0124 at 300 K, and the standard deviation per draw is 11.3 times the mean. A one-percent result needs $(11.3/0.01)^2\approx1.3\times10^6$ draws. At 100 K the predicted hit fraction is $4.9\times10^{-4}$, some 25 times smaller. Narrowing the window reduces its bias but also the number of hits.

The cure is to integrate over the variable that decides whether a collision qualifies. That variable is the total momentum $K$.

## Solving both conservation laws

Define $M=2m_c+m_v$ and give each particle its share of the common motion plus an internal part:

$$\mathbf k_i=\frac{m_i}{M}\mathbf K+\mathbf a_i,\qquad \sum_i\mathbf a_i=0.$$

The cross term in the kinetic energy is $\hbar^2\mathbf K\cdot\sum_i\mathbf a_i/M=0$. Hence

$$E=\frac{\hbar^2K^2}{2M}+t,\qquad t=\sum_i\frac{\hbar^2a_i^2}{2m_i}.$$

In thermal equilibrium $\mathbf K$ and the internal momenta are independent. The mismatch becomes

$$\Delta=\frac{\hbar^2K^2}{2m_*}-E_g-t,\qquad \frac1{m_*}=\frac1{m_c}-\frac1M=\frac{m_c+m_v}{m_cM}.$$

For every internal configuration there is one positive root,

$$K_0=\frac{\sqrt{2m_*(E_g+t)}}{\hbar},$$

and the delta function contributes $1/|d\Delta/dK|=m_*/(\hbar^2K_0)$. Integrating over $K$ with measure $4\pi K^2dK$ leaves the factor $4\pi K_0m_*G_M(K_0)/\hbar^2$. Rotational symmetry allows $\mathbf K$ to be fixed along $z$.

The exponent in $G_M(K_0)$ contains the threshold:

$$\beta\frac{\hbar^2K_0^2}{2M}=\beta\frac{m_*}{M}(E_g+t)=\beta E_a+\beta\frac{m_c}{m_c+m_v}t,\qquad E_a=\frac{m_c}{m_c+m_v}E_g .$$

Together with the internal Boltzmann factor $e^{-\beta t}$ this gives $e^{-\beta E_a}e^{-\beta\gamma t}$, where $\gamma=1+m_c/(m_c+m_v)=M/(m_c+m_v)$. On the shell $E=E_a+\gamma t$. Since $t\ge0$, the minimum initial kinetic energy is $E_a$, reached when all three particles share one velocity.

The internal space has six dimensions. Replacing the Gaussian at $T$ by a normalized one at $T/\gamma$ costs $\gamma^{-3}$:

$$C=\frac{\pi}{4\hbar}\gamma^{-3}e^{-\beta E_a}\left(\frac{\hbar^2\beta}{2\pi M}\right)^{3/2}\frac{4\pi m_*}{\hbar^2}\,\mathbb E_{T/\gamma}[K_0S].$$

No delta function remains, and the small exponential stands outside the average. To sample, draw three Gaussian momenta at $T/\gamma$, subtract $m_i/M$ times their sum from each, calculate $t$ and $K_0$, and add $m_iK_0\hat{\mathbf z}/M$.

The shell formula was tested against window sampling. For the example at 300 K the window-to-shell ratio was 1.006, with a window sampling error of 0.65%. For masses $0.2m_0$ and $0.4m_0$ at 1000 K, with the gap and kernel constants held fixed, it was 0.996, with an error of 0.97%.

## Which sampling temperature is best?

One may also draw the internal momenta at $T/s$ and use the weight $s^{-3}e^{-\beta(\gamma-s)t}$ in place of $\gamma^{-3}$. The choice $s=\gamma$ removes the exponential weight but ignores the vanishing matrix element.

At low temperature $K_0$ is nearly constant and $S$ is quadratic in the internal momenta, so $S$ equals $t$ times a function of direction. The density of $t$ is proportional to $s^3t^2e^{-\beta st}$. The second moment of the estimator then scales as

$$s^{-6}s^3\int_0^\infty t^4e^{-\beta(2\gamma-s)t}dt\ \propto\ \frac1{s^3(2\gamma-s)^5}.$$

The mean does not depend on $s$, so the variance is smallest when $3/s=5/(2\gamma-s)$, or $s=3\gamma/4$. The best distribution is broader than the Boltzmann factor suggests, because configurations at threshold contribute nothing. For constant $S$, $t^4$ becomes $t^2$ and the optimum returns to $s=\gamma$.

In the example $\gamma=1.084$, so ordinary thermal sampling, $s=1$, lies closer to the optimum than $s=\gamma$. The spread per draw relative to the mean falls from 0.80 to 0.68 at 300 K. The low-temperature scaling predicts 0.66: with $s/\gamma=0.923$, the second moment $1+0.80^2=1.64$ is divided by $0.923^3\times1.077^5=1.14$. Most of the gain over the window thus comes from eliminating the delta function. At 100 K the spread with $s=\gamma$ is still 0.78.

## What the Arrhenius slope measures

Before any change of variables, the three Gaussian normalizations give $C\propto\beta^{9/2}\int S\,\delta(\Delta)e^{-\beta E}$. If $S$ and $E_g$ do not depend on temperature,

$$-\frac{d\ln C}{d\beta}=\langle E\rangle_{\rm rec}-\frac92kT,$$

where the average is over recombining triples. The slope compares their energy with that of an ordinary thermal triple, $\tfrac92kT$.

To find its low-temperature form, expand about threshold. The hole direction tilts by $M\mathbf a_{h\perp}/(m_vK)$, and the common part of $\mathbf k_2$ has length $m_cK/M$. Hence

$$\mathbf k_{2\perp}\simeq\mathbf a_{2\perp}-\frac{m_c}{m_v}\mathbf a_{h\perp}=\frac{m_c}{\hbar}(\mathbf v_2-\mathbf v_h)_\perp,\qquad \mathbf v_i=\frac{\hbar\mathbf a_i}{m_i}.$$

At temperature $T/\gamma$, each component of this relative velocity has variance $(kT/\gamma)(1/m_c+1/m_v)$. With two perpendicular components and $\mu=m_c/m_v$,

$$\langle k_{1\perp}^2\rangle=\langle k_{2\perp}^2\rangle=\frac{2m_ckT(1+\mu)}{\gamma\hbar^2},\qquad \langle|\mathbf k_{2\perp}-\mathbf k_{1\perp}|^2\rangle=\frac{4m_ckT}{\gamma\hbar^2}.$$

The three terms add to $4m_ckT(2+\mu)/(\gamma\hbar^2)$. The denominators of $\mathbf d$ and $\mathbf x$ both tend to $q^2$, so their squares tend to $q^4$, with $q=(m_c+m_v)K_{\rm th}/M$ and $K_{\rm th}=\sqrt{2m_*E_g}/\hbar$. The leading kernel average is therefore

$$\bar S_0=\left(\frac{e^2}{\varepsilon_0\varepsilon_r}\right)^2\frac{P^2}{2E_g^2}\,\frac{4m_ckT(2+\mu)}{\gamma\hbar^2q^4}.$$

Replacing $\mathbb E[K_0S]$ by $K_{\rm th}\bar S_0$ defines the low-temperature coefficient $C_0$. Its prefactor combines $\beta^{3/2}$ from the total momentum with $\beta^{-1}$ from the kernel:

$$C_0\propto\beta^{1/2}e^{-\beta E_a},\qquad -\frac{d\ln C_0}{d\beta}=E_a-\frac{kT}{2}.$$

A constant kernel lacks the factor $\beta^{-1}$ and gives $E_a-\tfrac32kT$ at leading order. At 10 K the sampled offsets were $-0.519kT$ and $-1.502kT$, and at 3 K the sampled $C/C_0$ was 0.996. The last digits are sampling noise; the converged values are $-0.505kT$, $-1.498kT$ and 0.999.

## A worked example

Rough round parameters in the regime of InGaAs lattice-matched to InP are $E_g=0.75$ eV, $m_c=0.042m_0$, $m_v=0.46m_0$, $\varepsilon_r=14$ and spin-orbit splitting 0.33 eV. In the eight-band model the electron mass fixes

$$E_P=\frac{1/0.042-1}{2/(3\times0.75)+1/(3\times1.08)}=19.05\ \text{eV}.$$

The threshold is $E_a=750\times0.042/0.502=62.7$ meV. A constrained minimization over all nine momentum components gives the same value. The final electron then has 0.813 eV of kinetic energy.

At 300 K, $kT=25.85$ meV. With $\hbar^2/m_0=0.0762$ eV nm², $K_{\rm th}=0.947$ nm⁻¹ and $q^4=0.582$ nm⁻⁴, the perpendicular sum is 0.110 nm⁻². Then

$$\bar S_0=1.671\times0.645\times\frac{0.110}{0.582}=0.204\ \text{eV}^2\,\text{nm}^6 .$$

The shell density is the product of $\gamma^{-3}$, the Boltzmann factor, the Gaussian normalization and the Jacobian term:

$$0.786\times0.0883\times0.801\times7.10=0.395\ \text{eV}^{-1}.$$

Multiplying both by $\pi/4\hbar=1.193\times10^{15}$ eV⁻¹ s⁻¹ gives $C_0=9.6\times10^{13}$ nm⁶/s, or $9.6\times10^{-29}$ cm⁶/s. The full average is lower, $C=8.4\times10^{-29}$ cm⁶/s, with a sampling error of 0.15%. At $n=p=10^{16}$ cm⁻³ the lifetime for this process alone is $1/(Cn^2)=119$ μs.

Between 150 and 400 K, $C$ rises from $1.1\times10^{-29}$ to $1.29\times10^{-28}$ cm⁶/s. A straight-line fit from 250 to 350 K has slope 47 meV. Reading this as the threshold would put $E_a$ 25% too low.

The leading correction $kT/2$ accounts for most of the difference, giving 49.8 meV at 300 K. The rest is the falling ratio $C/C_0$, which is 0.88 there. If its deficit is linear in $T$, it changes the slope by $-kT(0.12/0.88)=-3.5$ meV, to 46.3 meV. A finite difference of $\ln C$ gives 46.7 meV, the converged value. The sampled energy average, 46.4 meV, is low by its sampling noise, so these slopes should not be read more finely than about half a meV. With a constant kernel the slope would be only 25 meV.

## How far the example is from a device

The measured total Auger coefficient of InGaAs is roughly $10^{-28}$ cm⁶/s. The similar model value does not confirm the model, because large omissions act in different directions.

One of them is nonparabolicity, which matters because the final electron lies about one gap above the band edge. Using the eight-band conduction energy, a parabolic hole, collinear momenta and equal electron momenta, the threshold rises to 129 meV. At 300 K the Boltzmann factor alone then falls to 0.077 of its parabolic value; the new prefactor was not calculated. Full eight-band overlaps, evaluated on the parabolic shell, multiply the rate by 0.66. A larger $E_P$ of 25 eV would raise the first-order parabolic rate by about 30% at fixed masses, but it would also flatten the conduction band. With a quadratic remote-band term holding $m_c$ fixed, the nonparabolic threshold moves to about 170 meV for $E_P=22$ eV and above 200 meV for 25 eV, so the 129 meV is tied to $E_P=19$ eV. In the other direction, a smaller permittivity would raise the rate. The value 14 is close to the static one, which includes the response of the lattice, but the lattice cannot follow an energy transfer of about 0.8 eV. A high-frequency value near 11.6 would increase the rate by about 46%.

The real heavy-hole band is also warped. Luttinger parameters near 11.0, 4.2 and 4.8 give masses from about $0.38m_0$ along [100] to $0.75m_0$ along [111], so the parabolic threshold runs from about 75 to 40 meV with direction. Averaging over directions with the same kernel gives a 300 K slope near 35 meV instead of 47 meV. The single threshold and the offset $kT/2$ are results for an isotropic hole band.

Other channels add to the total. For two holes and an electron producing a split-off hole of rough mass $0.15m_0$, the parabolic threshold is 78 meV, not far above the 63 meV found here; the strength of this channel was not calculated. Phonon-assisted processes and light holes are also absent.

Laser densities break the Boltzmann assumption. The effective conduction density of states at 300 K is $2.2\times10^{17}$ cm⁻³, so $n=10^{18}$ cm⁻³ is 4.6 times larger. Fermi occupation of the initial electrons then multiplies $C$ by about 1.9, against 1.01 at $10^{16}$ cm⁻³. Static Debye screening by $n=p=10^{18}$ cm⁻³ would multiply it by 0.78, but that estimate should not be applied as a correction. The collision transfers about 0.8 eV, far above the electron plasma energy of roughly 50 meV, so the static estimate does not apply; at this energy and momentum transfer the carriers screen very little.

A temperature-dependent gap also alters the plot. If $E_g(T)=E_0-bT$ and the masses stay fixed, the exponent is $-\beta m_cE_0/(m_c+m_v)$ plus a constant, so the slope contains the extrapolated gap $E_0$. For a rough $b=0.3$ meV/K the exponent alone adds 7.5 meV relative to the 300 K gap. The prefactor also grows as the gap shrinks. At fixed masses and $E_P$, the overlap gives $E_g^{-2}$, the factor $1/q^4$ gives another $E_g^{-2}$, and $K_{\rm th}$ gives $E_g^{1/2}$. The resulting $E_g^{-7/2}$ adds about $\tfrac72kT\,(bT/E_g)=10.9$ meV at 300 K. Together these shifts slightly exceed the 16 meV by which the fixed-gap slope falls below $E_a$, so at fixed masses a slope close to the threshold could arise by cancellation. The masses need not stay fixed: at constant $E_P$ the eight-band relation lowers $m_c$ as the gap shrinks, and the exponent alone then adds 13.6 meV instead of 7.5 meV. A measured slope therefore yields a threshold only after the gap shift, the temperature power of the matrix element and the competing channels have been separated. The numerical output follows.

## Numbers as computed

```
gap 0.75 eV, mc 0.042 m0, mv 0.46 m0, eps_r 14.0
spin-orbit splitting 0.33 eV, E_P from mass 19.05 eV
mass ratio mu 0.0913, gamma 1.0837
threshold Ea formula 62.75 meV, minimized 62.75 meV
final electron at threshold 0.8127 eV, k 0.947 1/nm
kT at 300 K 25.85 meV, samples 300000
T 150 K: C 1.117e-29 cm^6/s, error 0.14 %, slope 55.28 meV
T 200 K: C 3.188e-29 cm^6/s, error 0.14 %, slope 52.45 meV
T 250 K: C 5.786e-29 cm^6/s, error 0.14 %, slope 49.49 meV
T 300 K: C 8.412e-29 cm^6/s, error 0.15 %, slope 46.38 meV
T 350 K: C 1.080e-28 cm^6/s, error 0.15 %, slope 43.14 meV
T 400 K: C 1.286e-28 cm^6/s, error 0.15 %, slope 39.78 meV
finite-difference slope 150 K 55.46, 300 K 46.75 meV
Arrhenius fit 250-350 K 47.16 meV
Ea - kT/2 at 300 K 49.82 meV
constant-kernel slope 300 K 24.98 meV
(slope-Ea)/kT at 10 K: heavy hole -0.519, constant -1.502
C/C0 at 3 K 0.9957, at 300 K 0.8771
C0 at 300 K 9.590e-29 cm^6/s
lifetime at n=p=1e16 cm^-3, 300 K 118.9 us
window/shell, example 300 K: 1.0060, window error 0.65 %
window/shell, masses 0.2/0.4, 1000 K: 0.9960, window error 0.97 %
window width 30 meV, samples 3000000, hit fraction 300 K 0.01236
predicted hit fraction at 100 K 4.87e-04
spread per sample/mean 300 K: window 11.33, shell at T/gamma 0.800, shell at T 0.680
same, masses 0.2/0.4, 1000 K: window 16.85, T/gamma 0.858, T 0.697
shell spread/mean at 100 K 0.776
8-band/first-order kernel, small k 0.99989
8-band/first-order rate, 300 K 0.660
nonparabolic threshold 128.9 meV
its Boltzmann factor relative to parabolic, 300 K 0.0773
Nc at 300 K 2.160e+17 cm^-3, n/Nc at 1e16 0.0463, at 1e18 4.63
degeneracy factor on C: 1e16 1.009, 1e18 1.890
screening factor on C at n=p=1e18 0.783
gap slope -0.3 meV/K adds 7.5 meV to Arrhenius slope
split-off process: mass 0.15 m0, threshold 77.6 meV
```
